**Image stabilization of a charge midway between two conducting plates**

For a charge \(q\) midway between grounded plates a distance \(L\) apart, the stabilization is \(P_2=q^2\ln2/L\) in atomic units, which is \(2\ln2\) times the value \(P_1=q^2/(4d)\) for one plate at the same distance \(d=L/2\). The program asserts this in two ways that do not use the summed formula: a grid solution of Poisson's equation for each lateral wave number, and the work of pulling the plates away against their surface stress. It also asserts that the symmetric image sum brings the plate potential to zero within the expected remainder, and that another order of summation shifts the plates and the charge by the same constant. The grid gives \(-1.38636\) for the induced potential times \(L/q\), against \(-2\ln2=-1.38629\), and the ratio of the two works is 1.38629. For \(L=10\) Å, the gap between ionization energy and electron affinity falls by 2.00 eV, from 8.00 to 6.00 eV, whereas doubling the one-plate value would give a fall of 2.88 eV. The last lines of the output size the effects of image-plane position, displacement, charge extent, contact shape and level width. The gap reductions among them lie between 1.74 and 2.25 eV. The lowest is for spherical contacts of radius 10 Å, and sharper contacts at the same separation give a smaller reduction.

## Numerical verification

```python
"""Charge midway between two conducting plates: image stabilization and gap.

Result under test (atomic units): with plate separation L and distance d = L/2
to each plate, the stabilization of a charge q is P2 = q^2 ln2 / L. This is
2 ln2 times the one-plate value P1 = q^2/(4d). The gap I - A of a molecule
there (I ionization energy, A electron affinity) falls by 2*P2 for q = 1.
Plates are at zero potential; the charge is a point; the medium is vacuum.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import digamma

LN2 = np.log(2.0)


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


def alternating_sum(terms):
    """Sum of a signed alternating series; half weight on the last term."""
    return np.sum(terms[:-1]) + 0.5 * terms[-1]


# ---- Potential at the charge without images: grid solution, L = 1 ----
def potential_from_grid(cells=4000, k_max=30.0):
    """For each lateral wave number k solve -g'' + k^2 g = 4 pi delta."""
    h = 1.0 / cells
    middle = cells // 2 - 1
    rhs = np.zeros(cells - 1)
    rhs[middle] = 4 * np.pi / h
    total = 0.0
    for k, weight in zip(*gauss(0.0, k_max, 60)):
        band = np.full((3, cells - 1), -1.0 / h**2)
        band[1] = 2.0 / h**2 + k**2
        g = solve_banded((1, 1), band, rhs)[middle]
        total += weight * (k * g / (2 * np.pi) - 1.0)  # free part removed
    return total


phi_grid = potential_from_grid()
# tolerance: grid error of the free part, about k_max^3 h^2 / 24 = 7e-5
assert abs(phi_grid + 2 * LN2) < 2e-4


# ---- Energy as work of pulling plates away against the surface stress ----
def one_plate_force(d):
    def ring(t):
        rho = d * t
        sigma = -d / (2 * np.pi * (rho**2 + d**2)**1.5)
        return 2 * np.pi * sigma**2 * 2 * np.pi * rho * d
    return quad(ring, 0, np.inf)[0]


def two_plate_force(L):
    m = np.arange(800)
    height = (m + 0.5) * L
    force = 0.0
    for rho, weight in zip(*gauss(0.0, 8.0 * L, 80)):
        terms = (-1.0)**m * height / (rho**2 + height**2)**1.5
        sigma = -alternating_sum(terms) / (2 * np.pi)
        force += weight * 2 * np.pi * sigma**2 * 2 * np.pi * rho
    return force


def work_to_infinity(force, start):
    u, w = gauss(0.0, 1.0 / start, 6)
    return sum(wi * force(1 / ui) / ui**2 for ui, wi in zip(u, w))


work_one = work_to_infinity(one_plate_force, 0.5)
work_two = work_to_infinity(two_plate_force, 1.0)
assert abs(work_one - 1 / (4 * 0.5)) < 1e-6
assert abs(work_two - LN2) < 1e-5
assert abs(work_two / work_one - 2 * LN2) < 2e-5
assert abs(work_two / work_one - 2) > 0.5

# ---- Boundary condition and order of summation, L = 1 ----
N = 20000
n = np.arange(-N, N + 1)
sign = np.where(n % 2 == 0, 1.0, -1.0)
for rho in (0.0, 0.7, 2.0):
    plate = np.sum(sign / np.sqrt(rho**2 + (0.5 - n)**2))
    assert abs(plate) < 1.1 / N
# Other order: positive images kept twice as far out as negative ones.
wide = np.arange(-2 * N, 2 * N + 1)
kept = wide[(wide % 2 == 0) | (np.abs(wide) <= N)]
kept_sign = np.where(kept % 2 == 0, 1.0, -1.0)
plate_other = np.sum(kept_sign / np.sqrt(0.7**2 + (0.5 - kept)**2))
away = kept != 0
charge_other = np.sum(kept_sign[away] / np.abs(kept[away]))
assert abs(plate_other - LN2) < 1e-3
assert abs(charge_other - plate_other + 2 * LN2) < 1e-3

# ---- Partial sums in units of the one-plate value ----
orders = np.arange(1, 1001)
partial = 2 * np.cumsum((-1.0)**(orders + 1) / orders)
assert np.all(np.abs(partial - 2 * LN2) < 2 / (orders + 1))

# ---- Worked example: energies in eV, lengths in angstrom ----
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom
L, ionization, affinity = 10.0, 9.0, 1.0
d = L / 2
P1 = COULOMB / (4 * d)
P2 = COULOMB * LN2 / L
bare_gap = ionization - affinity
new_gap = bare_gap - 2 * P2


def state_energy(charge):
    """Total energy, neutral isolated molecule at 0; image part from grid."""
    isolated = {1: ionization, 0: 0.0, -1: -affinity}[charge]
    return isolated + 0.5 * charge**2 * phi_grid * COULOMB / L


gap_total = state_energy(1) + state_energy(-1) - 2 * state_energy(0)
assert abs(gap_total - new_gap) < 5e-4


# ---- Neglected effects ----
def induced(z1, z2):
    """Induced potential at z1 from unit charge at z2, same axis (1/angstrom)."""
    m = 2 * L * np.arange(1, 20001)
    diff, total = z1 - z2, z1 + z2
    return -1 / total + np.sum(1 / (m - diff) + 1 / (m + diff)
                               - 1 / (m - total) - 1 / (m + total))


def induced_by_modes(z1, z2):
    low, high = min(z1, z2), max(z1, z2)

    def mode(k):
        return (2 * np.sinh(k * low) * np.sinh(k * (L - high))
                / np.sinh(k * L) - np.exp(-k * (high - low)))
    return quad(mode, 1e-10, 6.0, limit=200)[0]


for pair in ((5.0, 5.0), (3.0, 7.0), (3.0, 3.0), (4.0, 4.0)):
    assert abs(induced(*pair) - induced_by_modes(*pair)) < 1e-7

plane_error = 0.5
P_near = COULOMB * LN2 / (L - 2 * plane_error)
P_far = COULOMB * LN2 / (L + 2 * plane_error)

offset = 1.0
P_off = -0.5 * COULOMB * induced(d + offset, d + offset)
s = (d + offset) / L
P_off_digamma = -COULOMB / (4 * L) * (
    2 * digamma(1.0) - digamma(s) - digamma(1 - s))
# digamma(1) = -(Euler constant); stabilization is minus the energy
P_off_digamma = abs(P_off_digamma)
assert abs(P_off - P_off_digamma) < 1e-6
assert P_off > P2

half = 2.0  # two half charges at +half and -half from the centre
P_axial = -0.5 * COULOMB * (0.5 * induced(d + half, d + half)
                            + 0.5 * induced(d + half, d - half))
m = np.arange(1, 4001)
cross = 2 * alternating_sum((-1.0)**m / np.sqrt((m * L)**2 + (2 * half)**2))
P_lateral = -0.5 * COULOMB * (0.5 * (-2 * LN2 / L) + 0.5 * cross)
assert P_lateral < P2 < P_axial


def sphere_images(radius, spacing, count):
    """Successive images in two grounded spheres, charge midway between."""
    centre = radius + spacing / 2
    charge, place, images = 1.0, 0.0, []
    for _ in range(count):
        distance = centre + place
        charge *= -radius / distance
        place = centre - radius**2 / distance
        images.append((charge, place))
    return np.array(images)


def sphere_stabilization(radius, spacing, count):
    images = sphere_images(radius, spacing, count)
    return -np.sum(images[:, 0] / images[:, 1])


radius = 10.0
P_sphere = COULOMB * sphere_stabilization(radius, L, 200)
images = sphere_images(radius, L, 200)
for angle in (0.0, 0.8, 2.0):  # potential on the right-hand sphere is zero
    x = radius + L / 2 - radius * np.cos(angle)
    y = radius * np.sin(angle)
    surface = 1 / np.hypot(x, y) + np.sum(
        images[:, 0] * (1 / np.hypot(x - images[:, 1], y)
                        + 1 / np.hypot(x + images[:, 1], y)))
    assert abs(surface) < 1e-10
# very large spheres must return to flat plates (curvature error ~ L/radius)
assert abs(sphere_stabilization(1e4, 1.0, 20000) - LN2) < 5e-3

width = 0.1  # full width of the level at half maximum, eV
level = new_gap / 2  # distance of a frontier level from a mid-gap Fermi energy
leak = np.arctan(width / (2 * level)) / np.pi
tail = quad(lambda e: width / (2 * np.pi) / (e**2 + width**2 / 4),
            level, np.inf)[0]
assert abs(leak - tail) < 1e-7

# ---- Output ----
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]
print(f"Coulomb constant e^2/(4 pi eps0): {COULOMB:.4f} eV angstrom")
print(f"ln 2: {LN2:.6f}; 2 ln 2: {2 * LN2:.6f}")
print(f"Potential times L/q, grid without images: {phi_grid:.5f}")
print(f"Work to remove one plate, d=1/2: {work_one:.6f} a.u.")
print(f"Work to separate two plates, L=1: {work_two:.6f} a.u.")
print(f"Ratio of the two works: {work_two / work_one:.5f}")
for count in (1, 2, 3, 4, 10, 100, 1000):
    print(f"P2/P1 after {count} image pairs: {partial[count - 1]:.5f}")
print(f"Other order, L=1: plate potential {plate_other:.4f} a.u.")
print(f"Other order, L=1: potential at charge {charge_other:.4f} a.u.")
print(f"Plate separation L: {L:.1f} angstrom; d: {d:.1f} angstrom")
print(f"L converted: {L / bohr:.3f} bohr")
print(f"Isolated I: {ionization:.2f} eV; A: {affinity:.2f} eV")
print(f"Isolated gap: {bare_gap:.2f} eV")
print(f"One-plate stabilization P1: {P1:.4f} eV")
print(f"Twice the one-plate value: {2 * P1:.4f} eV")
print(f"Two-plate stabilization P2: {P2:.4f} eV")
print(f"P2 converted: {P2 / hartree:.5f} hartree")
print(f"Removed by further images, 2*P1-P2: {2 * P1 - P2:.4f} eV")
print(f"I in junction: {ionization - P2:.4f} eV")
print(f"A in junction: {affinity + P2:.4f} eV")
print(f"Gap reduction 2*P2: {2 * P2:.4f} eV")
print(f"Gap in junction: {new_gap:.4f} eV")
print(f"Gap from total energies (grid): {gap_total:.4f} eV")
print(f"Gap reduction by the 'twice' rule: {4 * P1:.4f} eV")
print(f"Gap by the 'twice' rule: {bare_gap - 4 * P1:.4f} eV")
print(f"'Twice' rule overstates reduction by: {4 * P1 - 2 * P2:.4f} eV")
print(f"Relative overstatement: {100 * (2 * P1 / P2 - 1):.1f} %")
print("Neglected effects, as gap reductions:")
print(f"Planes each {plane_error} angstrom nearer: {2 * P_near:.3f} eV")
print(f"Planes each {plane_error} angstrom farther: {2 * P_far:.3f} eV")
print(f"Charge {offset} angstrom off centre: {2 * P_off:.3f} eV")
print(f"Halves {2 * half} angstrom apart, along axis: {2 * P_axial:.3f} eV")
print(f"Halves {2 * half} angstrom apart, across axis: {2 * P_lateral:.3f} eV")
print(f"Sphere contacts, radius {radius} angstrom: {2 * P_sphere:.3f} eV")
print(f"Level width: {width:.2f} eV; level to Fermi: {level:.3f} eV")
print(f"Charge leaked per spin level: {leak:.5f} electron")
print("OK")
```

Running it gives:

```
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
ln 2: 0.693147; 2 ln 2: 1.386294
Potential times L/q, grid without images: -1.38636
Work to remove one plate, d=1/2: 0.500000 a.u.
Work to separate two plates, L=1: 0.693147 a.u.
Ratio of the two works: 1.38629
P2/P1 after 1 image pairs: 2.00000
P2/P1 after 2 image pairs: 1.00000
P2/P1 after 3 image pairs: 1.66667
P2/P1 after 4 image pairs: 1.16667
P2/P1 after 10 image pairs: 1.29127
P2/P1 after 100 image pairs: 1.37634
P2/P1 after 1000 image pairs: 1.38529
Other order, L=1: plate potential 0.6932 a.u.
Other order, L=1: potential at charge -0.6931 a.u.
Plate separation L: 10.0 angstrom; d: 5.0 angstrom
L converted: 18.897 bohr
Isolated I: 9.00 eV; A: 1.00 eV
Isolated gap: 8.00 eV
One-plate stabilization P1: 0.7200 eV
Twice the one-plate value: 1.4400 eV
Two-plate stabilization P2: 0.9981 eV
P2 converted: 0.03668 hartree
Removed by further images, 2*P1-P2: 0.4419 eV
I in junction: 8.0019 eV
A in junction: 1.9981 eV
Gap reduction 2*P2: 1.9962 eV
Gap in junction: 6.0038 eV
Gap from total energies (grid): 6.0037 eV
Gap reduction by the 'twice' rule: 2.8799 eV
Gap by the 'twice' rule: 5.1201 eV
'Twice' rule overstates reduction by: 0.8837 eV
Relative overstatement: 44.3 %
Neglected effects, as gap reductions:
Planes each 0.5 angstrom nearer: 2.218 eV
Planes each 0.5 angstrom farther: 1.815 eV
Charge 1.0 angstrom off centre: 2.122 eV
Halves 4.0 angstrom apart, along axis: 2.247 eV
Halves 4.0 angstrom apart, across axis: 1.904 eV
Sphere contacts, radius 10.0 angstrom: 1.745 eV
Level width: 0.10 eV; level to Fermi: 3.002 eV
Charge leaked per spin level: 0.00530 electron
OK
```
